# Plane-wave total energies and the choice of density in double counting, part 1

(Sections cited here and not found follow in the later parts.)

A plane-wave program can solve the Kohn-Sham equations correctly and still report a wrong total energy, in two separate ways. The first concerns the Coulomb terms. The electron-electron, electron-ion and ion-ion energies per cell of an infinite crystal each diverge. Once the interaction of each ion with itself is excluded, deleting the $\mathbf G=0$ term from each removes the divergences, but it also removes a finite remainder that depends on the volume and on the pseudopotential, so that the energy as a function of volume is wrong. The second concerns the eigenvalue sum. Before self-consistency is reached there are two densities, the one that built the potential and the one that the orbitals return, and the double-counting correction has three places where a density must be inserted. In the model crystal treated below, a 5 percent modulation of the input density moves the energy away from its self-consistent value by $+0.35$ mHa with one choice, by $-0.31$ mHa with a second, and by $-14.4$ mHa if the output density is used in all three places. The Ihm-Zunger-Cohen momentum-space expression fixes the first problem. The second is fixed by a rule on the three densities, and that rule needs the word "variational" split in two: two of the eight choices are stationary, and only one of those is a bound.

## Part I. The energy and its two forms

### Conventions

Hartree atomic units are used, so lengths are in bohr and energies in Ha. The cell has volume $\Omega$, lattice vectors $\mathbf R$ and reciprocal vectors $\mathbf G$. It holds ions of valence charge $Z_I$ at $\boldsymbol\tau_I$ and $N$ electrons. All energies are per cell. The system is spin-unpolarized and its occupations are fixed: at each of a fixed set of points $\mathbf k$, with weights $w_{\mathbf k}$ summing to one, the lowest $N/2$ bands hold two electrons each and a gap separates them from the rest at that point. Exchange and correlation are treated in the local density approximation.

A periodic function is expanded as $f(\mathbf r)=\sum_{\mathbf G}f(\mathbf G)e^{i\mathbf G\cdot\mathbf r}$, and a prime on a sum omits $\mathbf G=0$. For a function $g$ that decays in all space, $\tilde g(\mathbf q)=\int g(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}d^3r$. The Fourier coefficient of its lattice sum follows by joining the translated cells into all space, with $e^{i\mathbf G\cdot\mathbf R}=1$:

$$\frac1\Omega\int_\Omega \sum_{\mathbf R}g(\mathbf r-\boldsymbol\tau-\mathbf R)\,e^{-i\mathbf G\cdot\mathbf r}d^3r=\frac1\Omega e^{-i\mathbf G\cdot\boldsymbol\tau}\,\tilde g(\mathbf G).\tag{1}$$

Densities and potentials are stored on a uniform grid of $M$ points $\mathbf r_j$, with $M$ matching vectors $\mathbf G$ and $f(\mathbf G)=M^{-1}\sum_jf(\mathbf r_j)e^{-i\mathbf G\cdot\mathbf r_j}$. The sum $\sum_je^{i(\mathbf G'-\mathbf G)\cdot\mathbf r_j}$ is a product of three geometric series, each of which vanishes unless the integer indices agree modulo the grid size, so it equals $M\delta_{\mathbf G\mathbf G'}$ on the grid set. Inserting both expansions into a grid sum of two real functions gives the discrete Parseval identity, which also defines the bracket used throughout:

$$\langle f,g\rangle\equiv\frac\Omega M\sum_jf(\mathbf r_j)g(\mathbf r_j)=\Omega\sum_{\mathbf G}f^*(\mathbf G)g(\mathbf G).\tag{2}$$

The grid is taken odd in each direction. The set of $\mathbf G$ is then symmetric under $\mathbf G\to-\mathbf G$, and $f(-\mathbf G)=f^*(\mathbf G)$ for real $f$ with no unpaired Nyquist component.

The orbitals, normalized in one cell, and the density are

$$\psi_{v\mathbf k}(\mathbf r)=\Omega^{-1/2}\sum_{\mathbf G}c_{v\mathbf k}(\mathbf G)e^{i(\mathbf k+\mathbf G)\cdot\mathbf r},\qquad n(\mathbf r)=2\sum_{v\mathbf k}w_{\mathbf k}|\psi_{v\mathbf k}(\mathbf r)|^2,\tag{3}$$

with $\tfrac12|\mathbf k+\mathbf G|^2\le E_{\rm cut}$ and $\sum_{\mathbf G}c^*_{v\mathbf k}c_{v'\mathbf k}=\delta_{vv'}$. The product $|\psi|^2$ contains only differences $\mathbf G-\mathbf G'$ of basis vectors, of length at most $2G_{\max}$ with $G_{\max}=\sqrt{2E_{\rm cut}}$. The grid is required to hold every such difference. The grid coefficients of $n$ are then its exact Fourier coefficients, and $n(\mathbf G{=}0)=N/\Omega$.

### Kinetic and nonlocal terms

The operator $-\tfrac12\nabla^2$ multiplies each plane wave by $\tfrac12|\mathbf k+\mathbf G|^2$, and the plane waves are orthonormal in the cell, so

$$T=2\sum_{v\mathbf k}w_{\mathbf k}\sum_{\mathbf G}\tfrac12|\mathbf k+\mathbf G|^2|c_{v\mathbf k}(\mathbf G)|^2.\tag{4}$$

Take one separable term, a real spherical projector $\beta(r)$ of strength $h$ on the ion at $\boldsymbol\tau$, repeated in every cell. Further projectors add in the same way. By the Bloch property the overlap with the copy in cell $\mathbf R$ differs only by the phase $e^{i\mathbf k\cdot\mathbf R}$, so the energy per cell needs one overlap, taken over all space. With $\mathbf q=\mathbf k+\mathbf G$ and the shift $\mathbf r\to\mathbf r+\boldsymbol\tau$, one has $\int\beta(|\mathbf r-\boldsymbol\tau|)e^{i\mathbf q\cdot\mathbf r}d^3r=e^{i\mathbf q\cdot\boldsymbol\tau}\tilde\beta(q)$, where $\tilde\beta$ is real because $\beta$ is real and even. Therefore

$$E_{\rm nl}=2\sum_{v\mathbf k}w_{\mathbf k}\,h\Big|\sum_{\mathbf G}b^*_{\mathbf k}(\mathbf G)c_{v\mathbf k}(\mathbf G)\Big|^2,\qquad b_{\mathbf k}(\mathbf G)=\Omega^{-1/2}e^{-i(\mathbf k+\mathbf G)\cdot\boldsymbol\tau}\tilde\beta(|\mathbf k+\mathbf G|).\tag{5}$$

The minus sign in the phase of $b$ must agree with the one in (1). With the opposite sign the projector sits at $-\boldsymbol\tau$ while the local potential sits at $+\boldsymbol\tau$.

### The three Coulomb terms and $\mathbf G=0$

Each ion has a local pseudopotential $v_I(r)$ that tends to $-Z_I/r$ at large $r$. Write $v_I=s_I-Z_I/r$, where $s_I=v_I+Z_I/r$ is assumed to fall off faster than $r^{-3}$, so that

$$\alpha_I=\tilde s_I(0)=\int\Big(v_I(r)+\frac{Z_I}{r}\Big)d^3r\tag{6}$$

exists. To give each lattice sum a meaning, replace $1/r$ by $e^{-\kappa r}/r$ in all three Coulomb interactions, keep $s_I$ fixed, add the terms, and let $\kappa\to0$ at the end. The angular integral of $e^{-i\mathbf q\cdot\mathbf r}$ is $4\pi\sin(qr)/(qr)$, so the transform of the screened interaction is

$$\frac{4\pi}{q}\int_0^\infty e^{-\kappa r}\sin(qr)\,dr=\frac{4\pi}{q}\,\frac{q}{q^2+\kappa^2}=\frac{4\pi}{q^2+\kappa^2}.\tag{7}$$

For the electrons, the potential $\int n(\mathbf r')e^{-\kappa|\mathbf r-\mathbf r'|}/|\mathbf r-\mathbf r'|\,d^3r'$ over all space is a convolution. Each plane wave of $n$ is multiplied by (7), and the energy is half the bracket of this potential with $n$. Separating $\mathbf G=0$, where $|n(0)|^2=N^2/\Omega^2$,

$$E_{\rm H}^\kappa=\frac\Omega2\sum_{\mathbf G}\frac{4\pi|n(\mathbf G)|^2}{G^2+\kappa^2}=\frac{2\pi N^2}{\Omega\kappa^2}+\frac\Omega2{\sum_{\mathbf G}}'\frac{4\pi|n(\mathbf G)|^2}{G^2+\kappa^2}.\tag{8}$$

For the electron-ion term, (1) gives the coefficient $\Omega^{-1}\sum_Ie^{-i\mathbf G\cdot\boldsymbol\tau_I}[\tilde s_I(G)-4\pi Z_I/(G^2+\kappa^2)]$. Its $\mathbf G=0$ value is multiplied by $\Omega\,n(0)=N$. With $Z=\sum_IZ_I$,

$$E_{\rm loc}^\kappa=\frac N\Omega\sum_I\alpha_I-\frac{4\pi NZ}{\Omega\kappa^2}+{\sum_{\mathbf G}}'n^*(\mathbf G)\sum_Ie^{-i\mathbf G\cdot\boldsymbol\tau_I}\Big[\tilde s_I(G)-\frac{4\pi Z_I}{G^2+\kappa^2}\Big].\tag{9}$$

The primed sums in (8) and (9) are finite sums, because $n$ has finitely many components, and they are smooth functions of $\kappa^2$. Their limits are

$$E'_{\rm H}=\frac\Omega2{\sum_{\mathbf G}}'\frac{4\pi|n(\mathbf G)|^2}{G^2},\qquad E'_{\rm loc}=\Omega{\sum_{\mathbf G}}'n^*(\mathbf G)V_{\rm loc}(\mathbf G),\tag{10}$$

with $V_{\rm loc}(\mathbf G)=\Omega^{-1}\sum_Ie^{-i\mathbf G\cdot\boldsymbol\tau_I}\tilde v_I(G)$, $\tilde v_I=\tilde s_I-4\pi Z_I/G^2$, and $V_{\rm loc}(0)$ defined as zero.

For the ions, let $\phi_\kappa(\mathbf r)=\sum_{\mathbf R}e^{-\kappa|\mathbf r-\mathbf R|}/|\mathbf r-\mathbf R|$. By (1) and (7) its coefficients are $4\pi/[\Omega(G^2+\kappa^2)]$, now over the infinite reciprocal lattice. The identity $\frac1{G^2+\kappa^2}=\frac1{G^2}-\frac{\kappa^2}{G^2(G^2+\kappa^2)}$, applied for $\mathbf G\ne0$, gives

$$\phi_\kappa(\mathbf r)=\frac{4\pi}{\Omega\kappa^2}+\phi_0(\mathbf r)-\kappa^2\frac{4\pi}{\Omega}{\sum_{\mathbf G}}'\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2(G^2+\kappa^2)},\qquad\phi_0(\mathbf r)=\frac{4\pi}\Omega{\sum_{\mathbf G}}'\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2}.\tag{11}$$

The last sum in $\phi_\kappa$ falls as $G^{-4}$, so it converges absolutely for every $\mathbf r$, and it is a power series in $\kappa^2$ for $\kappa$ below the shortest $G$. An ion interacts with all images of every other ion, which gives $\phi_\kappa(\boldsymbol\tau_{IJ})$ with $\boldsymbol\tau_{IJ}=\boldsymbol\tau_I-\boldsymbol\tau_J$. It interacts with its own images but not with itself, which gives $\lim_{r\to0}[\phi_\kappa-e^{-\kappa r}/r]$. Since $e^{-\kappa r}/r=1/r-\kappa+O(r)$, this limit equals $\lim[\phi_\kappa-1/r]+\kappa$. With the factor $\tfrac12$ for pairs and $\sum_{IJ}Z_IZ_J=Z^2$,

$$E^\kappa_{\rm ii}=\frac{2\pi Z^2}{\Omega\kappa^2}+\gamma+\frac\kappa2\sum_IZ_I^2+O(\kappa^2),\tag{12}$$

$$\gamma=\frac12\sum_{I\ne J}Z_IZ_J\phi_0(\boldsymbol\tau_{IJ})+\frac12\sum_IZ_I^2\lim_{r\to0}\Big[\phi_0(\mathbf r)-\frac1r\Big].\tag{13}$$

The divergent pieces of (8), (9) and (12) add to

$$\frac{2\pi}{\Omega\kappa^2}\big(N^2-2NZ+Z^2\big)=\frac{2\pi(N-Z)^2}{\Omega\kappa^2},\tag{14}$$

which vanishes only for a neutral cell. From here on $N=Z$. What survives as $\kappa\to0$ is $E'_{\rm H}+E'_{\rm loc}+E_\alpha+\gamma$, with $E_\alpha=(N/\Omega)\sum_I\alpha_I$. The term $E_\alpha$ is the energy of the average electron density in the non-Coulomb part of the pseudopotentials. It does not depend on the orbitals or on the ion positions, so it drops out of energy differences at fixed cell and composition, but it scales as $1/\Omega$ and enters every comparison of volumes. For a bare Coulomb potential $s_I=0$ and the term is absent. The order of limits, infinite crystal first and $\kappa\to0$ afterwards, keeps the potential periodic. A cell with a dipole moment therefore produces no macroscopic field, and the energy contains no surface term. For a charged cell, (14) diverges, and the primed expressions then describe the cell plus a uniform compensating background. In that case the last term of (17) below, which comes from $\sum_{IJ}Z_IZ_J$, must be written with $Z^2$ in place of $N^2$.

### The Ewald form of $\gamma$

The series for $\phi_0$ converges too slowly to be summed, and at $\mathbf r\to0$ it hides the $1/r$ that (13) subtracts. Split $1/r=\operatorname{erf}(\eta r)/r+\operatorname{erfc}(\eta r)/r$ with any $\eta>0$. For a spherical function $\nabla^2(u/r)=u''/r$. With $u=\operatorname{erf}(\eta r)$, $u'=2\eta\pi^{-1/2}e^{-\eta^2r^2}$ and $u''=-4\eta^3r\,\pi^{-1/2}e^{-\eta^2r^2}$, so $-\nabla^2(u/r)=4\pi\,\eta^3\pi^{-3/2}e^{-\eta^2r^2}$. The first part is thus the potential of a Gaussian unit charge. Completing the square in each Cartesian direction gives

$$\int e^{-ar^2}e^{-i\mathbf q\cdot\mathbf r}d^3r=\Big(\frac\pi a\Big)^{3/2}e^{-q^2/4a},\tag{15}$$

so the Gaussian charge has transform $e^{-q^2/4\eta^2}$ and its potential has transform $4\pi e^{-q^2/4\eta^2}/q^2$. Subtracting from $4\pi/q^2$, the transform of $\operatorname{erfc}(\eta r)/r$ is $4\pi(1-e^{-q^2/4\eta^2})/q^2$. Expanding the exponential, this tends to $4\pi/(4\eta^2)=\pi/\eta^2$ at $q=0$. By (1), the lattice sum of the erfc part equals its primed Fourier series plus the constant $\pi/(\Omega\eta^2)$. Writing $1/G^2$ in $\phi_0$ as the sum of the two parts, and replacing the primed series of the second part by the lattice sum minus that constant,

$$\phi_0(\mathbf r)=\frac{4\pi}\Omega{\sum_{\mathbf G}}'\frac{e^{-G^2/4\eta^2}}{G^2}e^{i\mathbf G\cdot\mathbf r}+\sum_{\mathbf R}\frac{\operatorname{erfc}(\eta|\mathbf r-\mathbf R|)}{|\mathbf r-\mathbf R|}-\frac{\pi}{\Omega\eta^2}.\tag{16}$$

In the self term of (13), the $\mathbf R=0$ piece minus $1/r$ is $-\operatorname{erf}(\eta r)/r$, which tends to $-2\eta/\sqrt\pi$. Inserting (16) in (13), pairing $\pm\mathbf G$ into a cosine, and writing $d=|\boldsymbol\tau_{IJ}-\mathbf R|$,

$$\gamma=\frac12\sum_{IJ}Z_IZ_J\Big[\frac{4\pi}\Omega{\sum_{\mathbf G}}'\frac{e^{-G^2/4\eta^2}}{G^2}\cos(\mathbf G\cdot\boldsymbol\tau_{IJ})+\sum_{\mathbf R,\,d>0}\frac{\operatorname{erfc}(\eta d)}{d}\Big]-\frac{\eta}{\sqrt\pi}\sum_IZ_I^2-\frac{\pi N^2}{2\Omega\eta^2}.\tag{17}$$

The definition (13) contains no $\eta$, so (17) cannot depend on it once both sums are converged. An implementation that drops either of the last two terms fails this check.

### Hartree and exchange-correlation on the grid

With $\varepsilon_{\rm xc}(n)$ the energy per electron of the uniform gas, the program's exchange-correlation energy is defined as a grid sum, and (2) turns it into a momentum-space sum:

$$E_{\rm xc}[n]=\langle n,\varepsilon_{\rm xc}(n)\rangle=\Omega\sum_{\mathbf G}n^*(\mathbf G)\,\varepsilon_{\rm xc}(\mathbf G).\tag{18}$$

The $\mathbf G=0$ term is finite and is kept. Unlike (10), this is a quadrature and not the exact integral: $\varepsilon_{\rm xc}(n(\mathbf r))$ has Fourier components of all orders, and those outside the grid fold back into $\varepsilon_{\rm xc}(\mathbf G)$. The energy can then depend on where the crystal sits relative to the grid. The results below do not require this quadrature error to be small. They require only that the potential be the exact derivative of the expression actually summed.

Let $E_{\rm Hxc}[n]=E'_{\rm H}[n]+E_{\rm xc}[n]$, regarded as a function of the $M$ positive numbers $n(\mathbf r_j)$, and define $V[n]$ by $\delta E_{\rm Hxc}=\langle V,\delta n\rangle$. In (18) each point contributes $n\varepsilon_{\rm xc}(n)$, whose derivative is $v_{\rm xc}=\varepsilon_{\rm xc}+n\,d\varepsilon_{\rm xc}/dn$. In (10) the variation is $\frac\Omega2\sum'\frac{4\pi}{G^2}(\delta n^*n+n^*\delta n)$. Relabelling $\mathbf G\to-\mathbf G$ turns the second term into the first, so the variation is $\Omega\sum'\delta n^*(\mathbf G)\,4\pi n(\mathbf G)/G^2$, which by (2) is a bracket. Hence

$$V[n]=V_{\rm H}[n]+v_{\rm xc}(n),\qquad V_{\rm H}(\mathbf G)=\frac{4\pi n(\mathbf G)}{G^2}\ (\mathbf G\neq0),\qquad V_{\rm H}(0)=0.\tag{19}$$

Two properties of the Hartree part follow by writing the bracket in momentum space: $\langle V_{\rm H}[n],n\rangle=2E'_{\rm H}[n]$, and $\langle V_{\rm H}[n_1],n_2\rangle=\langle V_{\rm H}[n_2],n_1\rangle$. Differentiating (19) once more defines the kernel, $\delta V=K\,\delta n$:

$$K\delta n=V_{\rm H}[\delta n]+f_{\rm xc}(n)\,\delta n,\qquad f_{\rm xc}=\frac{dv_{\rm xc}}{dn}.\tag{20}$$

It is symmetric, $\langle f,Kg\rangle=\langle Kf,g\rangle$, since the Hartree part is symmetric and the other part multiplies point by point.

The kinetic, nonlocal, Coulomb and exchange-correlation terms now have explicit finite expressions, and the potential is the exact derivative of the energy summed on the grid. It remains to assemble the total energy in its direct and eigenvalue-sum forms, and to decide which density belongs in each place of the double counting.
